Giant Kohn anomaly and mean-field Peierls temperature

A one-dimensional metal has two Fermi points, and a lattice wave of wave number 2k_F connects them. This section shows that the wave softens logarithmically on cooling, that its frequency reaches zero at a finite temperature T_MF, and that below T_MF a gap obeying the BCS equation opens. The results are

  ω²(2k_F, T) = ω₀² [1 − λ ln(c E₀/k_BT)] = ω₀² λ ln(T/T_MF),  T > T_MF,
  k_B T_MF = c E₀ exp(−1/λ),
  2Δ(0) = 2π e^(−γ) k_B T_MF.

Here γ is Euler's constant, c = 2e^γ/π = 1.13, and 2π e^(−γ) = 3.53. Two derivations follow. The first follows the motion of the lattice wave and the forces on it. The second uses the energy levels and the free energy.

1. Model and conventions

The system is a model metal line one atom wide, of length L, with N equal ions of mass M. Electron energies ξ are measured from the Fermi energy. Near the two Fermi points the bands are straight:

  right movers, k = k_F + p: energy ξ = ħvp,
  left movers, k = −k_F + p: energy −ξ = −ħvp.

States with |ξ| < E₀ are kept. Both k_BT and the gap parameter are taken to be small compared with E₀.

The ions carry a displacement wave of wave number Q = 2k_F,

  u_j = A exp[i(Qx_j + α)] + complex conjugate.

The line is incommensurate: 2Q is not a reciprocal-lattice vector. The sum of exp(2iQx_j) over a long line then vanishes relative to N, and the sum of u_j² is 2N|A|². Let ω₀ be the frequency of this wave without its coupling to the kept electrons. The kinetic and potential energies of the wave are NM|dA/dt|² and NMω₀²|A|².

The wave gives the electrons the potential g(A e^(iQx) + complex conjugate), and the constant phase α is chosen so that g is positive. With Δ = gA, the lattice energies become

  kinetic: (K/ω₀²)|dΔ/dt|²,  potential: K|Δ|²,  K = NMω₀²/g².

The potential connects the right mover k with the left mover k − Q. Its connection of k with k + Q, a state far from the Fermi energy, is dropped. Each pair of states then has the Hamiltonian

  H = | ξ   Δ |
      | Δ*  −ξ |,  H² = E² times the unit matrix,  E = √(ξ² + |Δ|²).

The levels are ±E, so the full gap is 2|Δ|. Counting both spins, the number of pairs per unit of ξ is

  D = 2 · L/(2πħv) = L/(πħv).

This equals the density of states per spin with both Fermi points counted. The dimensionless coupling is

  λ = D/K = D g²/(NMω₀²).

The amplitude Δ is treated as a classical number, and f(ε) = 1/[exp(ε/k_BT) + 1] is the Fermi function.

2. First derivation: motion of the lattice wave

Response of one pair

Let n be the one-particle density matrix of a pair. Its diagonal elements n_R and n_L are the occupations of the right and left mover, and its off-diagonal element s = n_RL measures their mixing. The energy of the pair is the trace of Hn, which contains the terms Δs* + Δ*s. Varying the Lagrangian with respect to Δ* gives the equation of motion of the lattice,

  (K/ω₀²) d²Δ/dt² = −KΔ − Σ s,

where the sum runs over pairs and spins. The electrons obey iħ dn/dt = [H, n]. The off-diagonal element of this equation is

  iħ ds/dt = 2ξ s + Δ(n_L − n_R).

Above T_MF the wave is a small disturbance of the undistorted line. To first order in Δ the occupations keep their equilibrium values, so

  n_L − n_R = f(−ξ) − f(ξ) = tanh(ξ/2k_BT).

For Δ proportional to exp(−iωt), switched on slowly, the solution is

  s = Δ tanh(ξ/2k_BT)/(ħω + i0 − 2ξ).

Summed over pairs, the imaginary part of Σs/Δ is −(π/2) D tanh(ħω/4k_BT). It vanishes as ħω/k_BT → 0. In the same limit the real part, a principal-value integral over a smooth function, goes over into the static integral. This limit is taken at fixed T/T_MF > 1, and then

  Σ s = −DΔ I(T),  I(T) = ∫₀^E₀ dξ tanh(ξ/2k_BT)/ξ.

The factor 1/(2ξ) has combined with the two equal halves of the range −E₀ < ξ < E₀. Inserting Σs in the lattice equation gives

  ω² = ω₀² [1 − λ I(T)].

The minus sign means that the electrons reduce the restoring force.

The logarithm and its constant

With x = ξ/2k_BT and X = E₀/2k_BT, integration by parts gives

  I = tanh X ln X − ∫₀^X dx ln x / cosh²x.

For k_BT ≪ E₀ the first term becomes ln X and the upper limit of the second integral becomes infinity. The constant follows from the moment function

  m(s) = ∫₀^∞ dx x^s / cosh²x = 2^(1−s) Γ(1+s) η(s),  η(s) = (1 − 2^(1−s)) ζ(s),

in which s denotes an exponent. For s > 1 this results from expanding 1/cosh²x in powers of exp(−2x) and integrating term by term. Both sides are analytic for s > −1, so the equality continues to s = 0. The values ζ(0) = −1/2 and ζ′(0) = −½ ln 2π give η(0) = 1/2 and η′(0) = ½ ln(π/2). Hence m(0) = 1 and

  m′(0) = ∫₀^∞ dx ln x / cosh²x = −ln 2 − γ + ln(π/2) = ln(π/4) − γ.

Therefore

  I(T) = ln(E₀/2k_BT) + ln(4/π) + γ = ln(c E₀/k_BT),  c = 2e^γ/π.

The frequency becomes

  ω² = ω₀² [1 − λ ln(c E₀/k_BT)].

It vanishes when the logarithm equals 1/λ, that is, at k_BT_MF = c E₀ exp(−1/λ). Replacing 1/λ by ln(c E₀/k_BT_MF) gives

  ω² = ω₀² λ ln(T/T_MF).

Close to T_MF the logarithm is (T − T_MF)/T_MF to first order, so ω falls as the square root of T − T_MF. Below T_MF the same expression is negative, and a small distortion grows instead of oscillating.

Why the dip sits at 2k_F

Let the lattice wave have wave number 2k_F + δ, and let ω₀ and g keep their values. The two energies of a pair can be written a + x and a − x, with a = ħvδ/2, and the cutoff is placed on x. The static response now contains the occupation difference

  f(a − x) − f(a + x) = sinh(x/k_BT)/[cosh(x/k_BT) + cosh(a/k_BT)].

For every x > 0 this is largest at a = 0. The softening is therefore strongest at 2k_F, and the phonon branch has a dip there: the Kohn anomaly. As T → 0 at fixed a ≠ 0, the difference becomes 1 for x > |a| and 0 for 0 < x < |a|. The response integral of the undistorted line is then

  ∫ from |a| to E₀ of dx/x = ln(2E₀/ħv|δ|).

It diverges as δ → 0. At δ = 0 and finite temperature, k_BT takes the place of ħv|δ| inside the logarithm, up to a numerical factor.

The gap

Below T_MF a static distortion requires that the lattice force vanish with the full, non-linear electron response. In equilibrium n = f(H). Since H has eigenvalues ±E,

  n = 1/2 − (H/2E) tanh(E/2k_BT),  s = −Δ tanh(E/2k_BT)/(2E).

The force balance KΔ + Σs = 0 has a solution with Δ ≠ 0 if

  1/λ = ∫₀^E₀ dξ tanh(E/2k_BT)/E.

This is the BCS gap equation with cutoff E₀. Because tanh(z)/z decreases with z > 0, its right side decreases as |Δ| grows. Its largest value, approached as |Δ| → 0, is I(T). A non-zero gap therefore exists when I(T) > 1/λ, which means T < T_MF, and it goes continuously to zero at T_MF. At T = 0 the hyperbolic tangent is 1 and

  1/λ = arsinh(E₀/Δ(0)),  Δ(0) = E₀/sinh(1/λ).

For Δ(0) ≪ E₀ this becomes Δ(0) = 2E₀ exp(−1/λ). Dividing by k_BT_MF removes both E₀ and λ:

  2Δ(0)/k_BT_MF = 4/c = 2π e^(−γ).

The equation fixes |Δ| and leaves the phase of Δ free, so the incommensurate wave can be displaced along the line at no cost in energy.

3. Second derivation: free energy of the distorted line

This route starts from the ground state and adds the thermal excitations. It needs the levels ±E and no equation of motion for the electrons. From here on Δ denotes the modulus.

The ground state

At T = 0 the lower level of each pair is filled. The energy of lattice and electrons is

  W(Δ) = KΔ² − 2D ∫₀^E₀ dξ √(ξ² + Δ²)
       = KΔ² − D[E₀√(E₀² + Δ²) + Δ² arsinh(E₀/Δ)].

For Δ ≪ E₀, expansion of the bracket gives

  W(Δ) − W(0) = KΔ² − DΔ²[1/2 + ln(2E₀/Δ)].

At small Δ the logarithm exceeds any value of K/D, so the undistorted state is unstable at T = 0 for every λ > 0. Setting the derivative to zero gives ln(2E₀/Δ) = K/D = 1/λ, hence

  Δ(0) = 2E₀ exp(−1/λ).

With this value the energy takes the compact form

  W(Δ) − W(0) = DΔ²[ln(Δ/Δ(0)) − 1/2],

and its minimum is −½DΔ(0)².

Thermal excitations

The occupations of the two levels add up to f(E) + f(−E) = 1. The electron number therefore stays fixed with the chemical potential at zero. The free energy of a pair is

  −k_BT ln[(1 + e^(E/k_BT))(1 + e^(−E/k_BT))] = −E − 2k_BT ln(1 + e^(−E/k_BT)).

The first term is already contained in W. The second is summed over all pairs, and its integral can be extended to infinity since k_BT ≪ E₀:

  F(Δ, T) = W(Δ) − 4D k_BT ∫₀^∞ dξ ln(1 + e^(−E/k_BT)).

Differentiation with respect to Δ gives

  ∂F/∂Δ = 2DΔ [ln(Δ/Δ(0)) + J(Δ/k_BT)],  J = 2 ∫₀^∞ dξ f(E)/E.

A stationary distorted state satisfies ln(Δ(0)/Δ) = J. This is the BCS gap equation with the cutoff eliminated. Expanding f(E) in powers of exp(−E/k_BT) turns it into

  ln(Δ(0)/Δ) = 2 Σ (−1)^(n+1) K₀(nΔ/k_BT),  n = 1, 2, 3, …,

where K₀ is the modified Bessel function.

The limit of a small distortion

Each of the two terms in ∂F/∂Δ contains ln Δ. To find their sum as Δ → 0, let y = Δ/k_BT and measure energies in units of k_BT, so that w = √(u² + y²). Subtract from J the integral of e^(−w)/w over u from 0 to infinity, which is K₀(y). The remainder has a finite limit:

  J(y) − K₀(y) → ∫₀^∞ du [2/(e^u + 1) − e^(−u)]/u.

The bracket is the alternating series

  (e^(−u) − e^(−2u)) − (e^(−2u) − e^(−3u)) + (e^(−3u) − e^(−4u)) − …

Its terms decrease in size, so the error after any number of terms is smaller than the next term. By Frullani's integral, the nth difference divided by u integrates to ln[(n+1)/n]. This tends to zero with growing n, so term-by-term integration is allowed. The sum is

  ln(2/1) − ln(3/2) + ln(4/3) − ln(5/4) + … = ln(π/2),

by Wallis's product. With K₀(y) → ln(2/y) − γ,

  J(y) → ln(π/y) − γ.

The two logarithms of Δ now cancel:

  ln(Δ/Δ(0)) + J → ln[π k_BT/(e^γ Δ(0))] = ln(T/T_MF),  k_BT_MF = e^γ Δ(0)/π.

This gives 2Δ(0) = 2π e^(−γ) k_BT_MF. Inserting Δ(0) = 2E₀ exp(−1/λ) gives k_BT_MF = c E₀ exp(−1/λ).

The frequency

Integrating ∂F/∂Δ for small Δ gives

  F(Δ, T) − F(0, T) = DΔ² ln(T/T_MF).

Above T_MF this is the potential energy in which the lattice wave moves. Its kinetic energy is (K/ω₀²)|dΔ/dt|². The ratio of the two coefficients is the squared frequency,

  ω² = (ω₀²/K) D ln(T/T_MF) = ω₀² λ ln(T/T_MF).

Substituting ln T_MF = ln(c E₀/k_B) − 1/λ returns ω² = ω₀²[1 − λ ln(c E₀/k_BT)]. Below T_MF the coefficient of Δ² is negative, and the minimum of F lies at a non-zero Δ.

4. A numerical model

Take a model line with an assumed cutoff E₀ = 0.5 eV and an assumed mean-field temperature T_MF = 220 K. The expression for T_MF, solved for the coupling, gives

  λ = 1/ln(c E₀/k_BT_MF) = 0.294.

The gap relation gives Δ(0) = 33.4 meV and a full gap 2Δ(0) = 66.9 meV. The finite-cutoff expression E₀/sinh(1/λ) gives a Δ(0) whose relative difference from this value is exp(−2/λ) = 0.11 %.

The frequency of the 2k_F wave in this model is as follows.

  T (K)      ln(T/T_MF)      ω/ω₀
  230        0.0445          0.114
  260        0.167          0.222
  300        0.310          0.302
  400        0.598          0.419

At all four temperatures the frequency is less than half of ω₀. The dip is thus deep well above T_MF, because the logarithm changes slowly with temperature.

Below T_MF the Bessel series gives the gap. At T = T_MF/2 its solution is Δ/Δ(0) = 0.957, so most of the gap has already opened there.

The dependence on the coupling follows from d ln T_MF/d ln λ = 1/λ at fixed E₀. In this model a small relative change of λ is multiplied by 3.40 in T_MF.

5. What each route assumes

Both routes use the same model. The bands are straight within the cutoff, and k_BT and Δ are small compared with E₀. The electrons interact with one another through the lattice wave alone. The wave is incommensurate and has a single wave number. Its amplitude is a classical number without thermal or quantum fluctuations. T_MF is therefore the temperature at which these mean-field equations acquire a distorted solution.

The first route adds assumptions about time. The electrons start in equilibrium and follow the equation of motion of their density matrix. The frequency formula needs ħω ≪ k_BT, at a fixed distance from T_MF. No relaxation of the occupations is needed above T_MF, because they do not change to first order in Δ. For the gap, the route assumes that the electrons have reached equilibrium in the static distorted lattice.

The second route assumes equilibrium from the start. At each value of Δ the levels are filled thermally, and the resulting free energy serves as the potential for the lattice. The wave must therefore move slowly enough for the electrons to remain in equilibrium with it. This route yields no damping, whereas the first contains it in the imaginary part of the response.

The numerical constant is also reached in separate ways. In the first route it comes from the zeta function at the origin, through the thermal smearing of the Fermi edge. In the second it comes from Wallis's product, through the thermal excitations across a vanishing gap. Both give k_BT_MF = (2e^γ/π) E₀ exp(−1/λ).